# Apparent Coercive Voltage of a Fast Ferroelectric Capacitor Behind a Series Resistor: test program

```python
"""Apparent coercive voltage of a ferroelectric capacitor behind a resistor.

Result under test: for a source ramp of rate s, many fast domains with one
threshold Vc, and switching charge q already delivered, the source voltage is
    Vs(q) = Vc + sqrt((s*R*C)**2 + 2*s*R*q).
C: linear capacitance, R: series resistance, q_half = area * remanent
polarization (half of the full switching charge), lag = source minus film voltage.
Working units: V, microsecond, nC, kOhm, nF, mA (mutually consistent).
The reference is an explicit ensemble of domains obeying Kirchhoff's law.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

thickness = 10e-9          # m
area = 2500e-12            # m^2
eps_r = 30.0
P_r = 0.20                 # C/m^2
Vc, V0, R = 1.0, 3.0, 1.0  # V, V, kOhm
C = eps_r * epsilon_0 * area / thickness * 1e9   # nF
q_main = P_r * area * 1e9                        # nC
tau = R * C                                      # microseconds
N = 20000                                        # number of domains


def ramp_rate(freq_khz):
    """Slope of the triangular source in V per microsecond."""
    return 4 * V0 * freq_khz * 1e-3


def drive(freq_khz, q_half, start_up=False, half_width=0.0, cycles=0.25):
    """Return source voltage, film voltage, up-domain count and charge."""
    period = 1e3 / freq_khz
    dt = min(tau / 50, period / 40000)
    phase = np.arange(int(round(cycles * period / dt)) + 1) * dt / period
    source = V0 * np.where(phase < 0.25, 4 * phase,
                           np.where(phase < 0.75, 2 - 4 * phase, 4 * phase - 4))
    levels = Vc + half_width * (2 * (np.arange(N) + 0.5) / N - 1)
    levels = levels.tolist()
    drop = 2 * q_half / (N * C)      # film voltage lost when one domain flips
    v, up = 0.0, (N if start_up else 0)
    film, count = [v], [up]
    for vs in source[:-1].tolist():
        v += dt / tau * (vs - v)
        while up < N and v >= levels[up]:
            v -= drop
            up += 1
        while up > 0 and v <= -levels[N - up]:
            v += drop
            up -= 1
        film.append(v)
        count.append(up)
    film, count = np.array(film), np.array(count)
    return source, film, count, C * film + q_half * (2 * count / N - 1)


def lag_formula(s, q):
    return np.sqrt((s * tau)**2 + 2 * s * R * q)


def first(condition):
    assert condition.any()
    return int(np.argmax(condition))


def pund_half_voltage(freq_khz, q_half):
    """Source voltage where switching-minus-nonswitching charge is q_half."""
    src, _, _, q_p = drive(freq_khz, q_half)
    _, _, _, q_u = drive(freq_khz, q_half, start_up=True)
    return src[first((q_p - q_p[0]) - (q_u - q_u[0]) >= q_half)]


# Full cycle of the main example: both polarities and all readouts
f_main = 10.0
s = ramp_rate(f_main)
src, film, up, charge = drive(f_main, q_main, cycles=1.0)
apex = int(np.argmax(src))
i_on, i_half = first(up > 0), first(up >= N // 2)
i_end = first(up == N)
sim_onset, sim_plus = src[i_on], src[i_half]
sim_minus = src[apex + first(up[apex:] <= N // 2)]
sim_zero_charge = src[first(charge >= 0)]
i_peak = int(np.argmax((src - film)[:apex]))
sim_peak = src[i_peak]
sim_pund = pund_half_voltage(f_main, q_main)

w_half = lag_formula(s, q_main)
w_zero = lag_formula(s, q_main - C * Vc)
w_peak = lag_formula(s, 2 * q_main)
w_pund = s * tau + np.sqrt(2 * s * R * q_main)
tol = 2e-3   # V: finite domain size and finite time step
plateau_dev = np.max(np.abs(film[i_on:i_end] - Vc))
assert plateau_dev < tol
assert abs(sim_onset - Vc - s * tau) < tol
assert abs(sim_plus - Vc - w_half) < tol
assert abs(sim_minus + Vc + w_half) < tol
assert q_main > C * Vc and abs(sim_zero_charge - Vc - w_zero) < tol
assert abs(sim_peak - Vc - w_peak) < tol
assert q_main >= 2 * C * s * tau and abs(sim_pund - Vc - w_pund) < tol

# Small polarization and fast ramp: here the linear-capacitor term is visible
f_small, q_small = 100.0, 0.02
s_small = ramp_rate(f_small)
src2, film2, up2, _ = drive(f_small, q_small)
sim_small = src2[first(up2 >= N // 2)] - Vc
w_small = lag_formula(s_small, q_small)
w_small_no_c = np.sqrt(2 * s_small * R * q_small)
assert abs(src2[first(up2 > 0)] - Vc - s_small * tau) < tol
assert abs(sim_small - w_small) < tol
assert abs(sim_small - w_small_no_c) > 4 * tol
assert q_small >= 2 * C * s_small * tau
assert abs(pund_half_voltage(f_small, q_small) - Vc
           - s_small * tau - w_small_no_c) < tol

# Extrapolation to zero rate from two simulated loops
f_slow = 1.0
s_slow = ramp_rate(f_slow)
src3, _, up3, _ = drive(f_slow, q_main)
sim_slow = src3[first(up3 >= N // 2)]
assert abs(sim_slow - Vc - lag_formula(s_slow, q_main)) < tol


def intercept(x1, y1, x2, y2):
    return y1 - x1 * (y2 - y1) / (x2 - x1)


vc_sqrt = intercept(np.sqrt(s_slow), sim_slow, np.sqrt(s), sim_plus)
vc_linear = intercept(s_slow, sim_slow, s, sim_plus)
assert abs(vc_sqrt - Vc) < 3e-3 and vc_linear - Vc > 0.05

# Highest frequency at which switching is complete at the apex
b = 4 * R * q_main
s_max = (-b + np.sqrt(b**2 + 4 * tau**2 * (V0 - Vc)**2)) / (2 * tau**2)
f_max = s_max / (4 * V0) * 1e3
frac_below = drive(0.97 * f_max, q_main)[2][-1] / N
frac_above = drive(1.03 * f_max, q_main)[2][-1] / N
assert frac_below == 1.0 and frac_above < 0.995


# Finite switching kinetics: switching current = (film voltage - Vc) / R_sw
def kinetic_lag(r_sw):
    def rhs(t, y):
        over, _ = y
        i_total = (s * tau + s * t - over) / R
        return [(i_total - over / r_sw) / C, over / r_sw]

    def half_done(t, y):
        return y[1] - q_main
    half_done.terminal = True
    sol = solve_ivp(rhs, (0, 20), [0.0, 0.0], method="Radau",
                    events=half_done, rtol=1e-9, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    return s * tau + s * sol.t_events[0][0]


kinetic = []
for r_sw in (0.01, 0.1):
    extra = kinetic_lag(r_sw) - w_half
    first_order = r_sw * s * (q_main / w_half + C)
    kinetic.append((r_sw, extra, first_order))
assert abs(kinetic[0][1] / kinetic[0][2] - 1) < 0.03
assert abs(kinetic[1][1] / kinetic[1][2] - 1) < 0.15


# Uniform spread of thresholds, Vc - width to Vc + width
def spread_lag(width):
    T = R * (C + q_main / width)
    w0 = s * tau

    def lag(t):
        return w0 - (s * T - w0) * np.expm1(-t / T)
    t_mid = brentq(lambda t: s * t - lag(t) + w0 - width,
                   0, 2 * T + 2 * width / s, xtol=1e-13)
    return lag(t_mid)


spread = []
for width in (0.05, 0.2, 0.5):
    vs, vf, n_up, q_tot = drive(f_main, q_main, half_width=width)
    a, m = first(n_up > 0), first(n_up >= N // 2)
    sim = vs[m] - Vc
    assert abs(sim - spread_lag(width)) < tol
    w = vs - vf
    work = np.sum((w[a + 1:m + 1] + w[a:m]) / 2 * np.diff(vf[a:m + 1]))
    left = w[m]**2 - w[a]**2
    right = 2 * s * R * (q_tot[m] - q_tot[a]) - 2 * work
    assert abs(left - right) < 1e-3
    spread.append((width, spread_lag(width), sim))
broad_limit = s * R * (C + q_main / 0.5)
assert abs(spread[-1][1] / broad_limit - 1) < 0.02
tiny = 1e-3
slope_num = (spread_lag(tiny) - w_half) / tiny
slope_formula = (s * tau - (w_half**3 - (s * tau)**3)
                 / (3 * s * R * q_main)) / w_half
assert abs(slope_num / slope_formula - 1) < 0.02

print(f"film thickness {thickness*1e9:.0f} nm, area {area*1e12:.0f} um^2")
print(f"relative permittivity {eps_r:.0f}, P_r {P_r*100:.0f} uC/cm^2")
print(f"Vc {Vc:.1f} V, source amplitude {V0:.1f} V, R {R:.1f} kOhm")
print(f"domains in the simulation: {N}")
print(f"linear capacitance C = {C*1e3:.2f} pF, RC = {tau*1e3:.2f} ns")
print(f"A*P_r = {q_main:.3f} nC, C*Vc = {C*Vc:.4f} nC")
print(f"voltage drop if all flipped at once = {2*q_main/C:.2f} V")
print(f"main frequency {f_main:.0f} kHz, ramp rate {s:.3f} V/us")
print(f"onset lag s*R*C = {s*tau*1e3:.2f} mV")
print(f"2*s*R*A*P_r = {2*s*R*q_main:.5f} V^2")
print(f"coercive shift at P=0 = {w_half*1e3:.1f} mV")
print(f"ratio of shift to s*R*C = {w_half/(s*tau):.1f}")
print(f"time from onset to P=0 = {(w_half-s*tau)/s:.3f} us")
print(f"time from onset to full switching = {(w_peak-s*tau)/s:.3f} us")
print(f"largest plateau deviation = {plateau_dev*1e3:.2f} mV")
print("source voltages: formula, simulation (V)")
print(f"  onset        {Vc+s*tau:.4f} {sim_onset:.4f}")
print(f"  P=0 rising   {Vc+w_half:.4f} {sim_plus:.4f}")
print(f"  P=0 falling  {-Vc-w_half:.4f} {sim_minus:.4f}")
print(f"  total Q=0    {Vc+w_zero:.4f} {sim_zero_charge:.4f}")
print(f"  current peak {Vc+w_peak:.4f} {sim_peak:.4f}")
print(f"  PUND half    {Vc+w_pund:.4f} {sim_pund:.4f}")
print(f"peak current = {w_peak/R:.4f} mA")
print(f"PUND condition: 2*C*s*RC = {2*C*s*tau:.5f} nC")
print(f"small-P case: {f_small:.0f} kHz, A*P_r = {q_small:.3f} nC")
print(f"  ramp {s_small:.2f} V/us, s*R*C = {s_small*tau*1e3:.1f} mV")
print(f"  shift formula {w_small*1e3:.1f}, simulation {sim_small*1e3:.1f} mV")
print(f"  shift without the RC term = {w_small_no_c*1e3:.1f} mV")
print(f"slow loop {f_slow:.0f} kHz: ramp {s_slow:.3f} V/us")
print(f"  P=0 formula {Vc+lag_formula(s_slow, q_main):.4f} V")
print(f"  P=0 simulation {sim_slow:.4f} V")
print(f"Vc extrapolated in sqrt(s) = {vc_sqrt:.4f} V")
print(f"Vc extrapolated in s = {vc_linear:.4f} V")
print(f"highest frequency for full switching by the apex = {f_max:.1f} kHz")
print(f"  switched at apex, 3% below/above: {frac_below:.3f} {frac_above:.3f}")
print("finite kinetics: R_sw (Ohm), extra shift, first order (mV)")
for r_sw, extra, order1 in kinetic:
    print(f"  {r_sw*1e3:.0f} {extra*1e3:.2f} {order1*1e3:.2f}")
print("threshold half-width (V), shift formula, simulation (mV)")
for width, formula, sim in spread:
    print(f"  {width:.2f} {formula*1e3:.1f} {sim*1e3:.1f}")
print(f"broad limit s*R*(C+C_s) at 0.50 V = {broad_limit*1e3:.1f} mV")
print(f"d(shift)/d(half-width) at zero: formula {slope_formula:.3f}")
print(f"  from finite half-width {tiny*1e3:.0f} mV: {slope_num:.3f}")
print("all tests passed")
```

Output:

```
film thickness 10 nm, area 2500 um^2
relative permittivity 30, P_r 20 uC/cm^2
Vc 1.0 V, source amplitude 3.0 V, R 1.0 kOhm
domains in the simulation: 20000
linear capacitance C = 66.41 pF, RC = 66.41 ns
A*P_r = 0.500 nC, C*Vc = 0.0664 nC
voltage drop if all flipped at once = 15.06 V
main frequency 10 kHz, ramp rate 0.120 V/us
onset lag s*R*C = 7.97 mV
2*s*R*A*P_r = 0.12000 V^2
coercive shift at P=0 = 346.5 mV
ratio of shift to s*R*C = 43.5
time from onset to P=0 = 2.821 us
time from onset to full switching = 4.017 us
largest plateau deviation = 0.75 mV
source voltages: formula, simulation (V)
  onset        1.0080 1.0080
  P=0 rising   1.3465 1.3462
  P=0 falling  -1.3465 -1.3462
  total Q=0    1.3227 1.3225
  current peak 1.4900 1.4895
  PUND half    1.3544 1.3542
peak current = 0.4900 mA
PUND condition: 2*C*s*RC = 0.00106 nC
small-P case: 100 kHz, A*P_r = 0.020 nC
  ramp 1.20 V/us, s*R*C = 79.7 mV
  shift formula 233.1, simulation 233.3 mV
  shift without the RC term = 219.1 mV
slow loop 1 kHz: ramp 0.012 V/us
  P=0 formula 1.1095 V
  P=0 simulation 1.1092 V
Vc extrapolated in sqrt(s) = 0.9996 V
Vc extrapolated in s = 1.0828 V
highest frequency for full switching by the apex = 165.9 kHz
  switched at apex, 3% below/above: 1.000 0.971
finite kinetics: R_sw (Ohm), extra shift, first order (mV)
  10 1.81 1.81
  100 17.63 18.11
threshold half-width (V), shift formula, simulation (mV)
  0.05 315.1 314.8
  0.20 232.3 232.1
  0.50 127.0 126.6
broad limit s*R*(C+C_s) at 0.50 V = 128.0 mV
d(shift)/d(half-width) at zero: formula -0.644
  from finite half-width 1 mV: -0.644
all tests passed
```
